# Recovering the Recoil Spectrum from Nuclear Stopping under Lindhard Scaling: verification in Python

```python
"""Result under test: if dsigma = pi a^2 f(x) dx/x^2 with f free of eps, then
f(eps) = d[eps s(eps)]/d eps.
eps: reduced energy; s: reduced nuclear stopping; a: screening length;
x = eps sqrt(T/Tm) = eps sin(theta/2); T: recoil energy; Tm: its maximum;
b: impact parameter / a.  Orbits in a screened potential supply f(x;eps)
without the scaling assumption.  Energies in eV, lengths in nm."""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, cumulative_trapezoid
from scipy.special import k0, k1

UNIVERSAL = (np.array([0.1818, 0.5099, 0.2802, 0.02817]),
             np.array([3.2, 0.9423, 0.4028, 0.2016]))
COULOMB = (np.array([1.0]), np.array([0.0]))
E2 = C.e / (4 * np.pi * C.epsilon_0) * 1e9       # e^2/(4 pi eps0), eV nm
BOHR = C.physical_constants['Bohr radius'][0] * 1e9


def gauss01(n):
    y, w = np.polynomial.legendre.leggauss(n)
    return (y + 1) / 2, w / 2


ANGLE, ANGLE_W = gauss01(100)
ANGLE, ANGLE_W = ANGLE * np.pi / 2, ANGLE_W * np.pi / 2
B_MAX = 80.0


def screening(r, pot):
    return sum(c * np.exp(-k * r) for c, k in zip(*pot))


def orbit_x(b, eps, pot=UNIVERSAL):
    """eps sin(theta/2) from the classical orbit integral."""
    b = np.atleast_1d(np.asarray(b, float))
    lo, hi = np.zeros_like(b), np.abs(b) + 1 / eps
    for _ in range(60):                            # distance of closest approach
        mid = (lo + hi) / 2
        outside = mid * (mid - screening(mid, pot) / eps) > b * b
        hi = np.where(outside, mid, hi)
        lo = np.where(outside, lo, mid)
    r0 = hi[:, None]
    u = np.sin(ANGLE)[None, :]
    g = 1 - screening(r0 / u, pot) * u / (r0 * eps) - (b[:, None] * u / r0)**2
    half = b / hi * np.sum(ANGLE_W * np.cos(ANGLE) / np.sqrt(g), axis=1)
    return eps * np.cos(half)                      # theta = pi - 2 half


def orbit_f(b, eps, pot=UNIVERSAL):
    """x^2 |d(b^2)/dx| at impact parameter b."""
    b = np.atleast_1d(np.asarray(b, float))
    d = 1e-3
    slope = (orbit_x(b + d, eps, pot) - orbit_x(b - d, eps, pot)) / (2 * d)
    return orbit_x(b, eps, pot)**2 * 2 * b / np.abs(slope)


def orbit_b(x, eps):
    """Impact parameter that gives x, by bisection."""
    x = np.atleast_1d(np.asarray(x, float))
    lo, hi = np.zeros_like(x), np.full_like(x, B_MAX)
    for _ in range(50):
        mid = (lo + hi) / 2
        harder = orbit_x(mid, eps) > x
        lo = np.where(harder, mid, lo)
        hi = np.where(harder, hi, mid)
    return (lo + hi) / 2


def orbit_moment(eps, n):
    """Integral of (T/Tm)^n d(b^2)."""
    y, w = gauss01(160)
    b = B_MAX * y**2
    return np.sum(w * 2 * B_MAX * y * 2 * b * (orbit_x(b, eps) / eps)**(2 * n))


def orbit_s(eps):
    return eps * orbit_moment(eps, 1)


# Universal stopping formula (used below eps = 30) and its inversion
A, B, P, D = 1.1383, 0.01321, 0.21226, 0.19593


def s_fit(e):
    return np.log1p(A * e) / (2 * (e + B * e**P + D * np.sqrt(e)))


def f_inv(e):
    den = 1 + B * e**(P - 1) + D * e**-0.5
    dden = B * (P - 1) * e**(P - 2) - 0.5 * D * e**-1.5
    return 0.5 * (A / (1 + A * e) / den - np.log1p(A * e) * dden / den**2)


def reduced(E, Z1, Z2, M1, M2):
    a = (9 * np.pi**2 / 128)**(1 / 3) * BOHR / (Z1**0.23 + Z2**0.23)
    gamma = 4 * M1 * M2 / (M1 + M2)**2
    return a, gamma, a * M2 * E / (Z1 * Z2 * E2 * (M1 + M2))


# Closed f against numerical differentiation, and its sign
grid = np.geomspace(1e-4, 30, 200)
step = 1e-4
log_slope = (np.log(s_fit(grid * np.exp(step)))
             - np.log(s_fit(grid * np.exp(-step)))) / (2 * step)
assert np.allclose(f_inv(grid), s_fit(grid) * (1 + log_slope), rtol=1e-6)
assert np.all(f_inv(grid) > 0)
assert abs(2 * 30 * f_inv(30.0) - 1) < 0.03

# Stopping as mean recoil energy, equal and unequal masses
for case in [(1e5, 28, 28, 58.7, 58.7), (5e4, 5, 28, 11.0, 58.7)]:
    a_, g_, e_ = reduced(*case)
    Tm_ = g_ * case[0]

    def energy_weighted(q):                        # q = T/Tm
        T = q * Tm_
        x = e_ * np.sqrt(q)
        return T * np.pi * a_**2 * f_inv(x) / (2 * x * T) * Tm_
    S_direct = quad(energy_weighted, 0, 1, limit=200)[0]
    assert abs(S_direct / (np.pi * a_**2 * Tm_ * s_fit(e_) / e_) - 1) < 1e-5

# Bare Coulomb orbits
b_test = np.array([0.3, 1.0, 3.0])
for e_ in (0.5, 5.0):
    assert np.allclose(2 * orbit_x(b_test, e_, COULOMB)
                       * orbit_f(b_test, e_, COULOMB), 1, atol=1e-4)


# Small-angle limit: x depends on b alone
def impulse_f(x):
    c, k = UNIVERSAL
    lo, hi = 1e-4, B_MAX
    for _ in range(70):
        mid = (lo + hi) / 2
        if 0.5 * np.sum(c * k * k1(k * mid)) > x:
            lo = mid
        else:
            hi = mid
    slope = 0.5 * np.sum(c * k**2 * (k0(k * lo) + k1(k * lo) / (k * lo)))
    return x**2 * 2 * lo / slope


x_fix = 0.3
limit_f = impulse_f(x_fix)
approach = {e_: orbit_f(orbit_b(x_fix, e_), e_)[0] for e_ in (1.0, 20.0, 200.0)}
dev20, dev200 = (abs(approach[e_] / limit_f - 1) for e_ in (20.0, 200.0))
assert dev200 < 0.01 and dev200 < 0.2 * dev20

# Example: Ni ions in Ni; the material inputs are rough typical values
E, Z, MASS, LATTICE, T_D, LAYER = 1e5, 28, 58.7, 0.352, 40.0, 1.0
N = 4 / LATTICE**3
a, gamma, eps = reduced(E, Z, Z, MASS, MASS)
Tm, area = gamma * E, np.pi * a**2
stop = N * area * Tm * s_fit(eps) / eps            # eV/nm

# Derivative of eps s when f also depends on eps
h = 0.01 * eps
lhs = ((eps + h) * orbit_s(eps + h) - (eps - h) * orbit_s(eps - h)) / (2 * h)
y, w = gauss01(40)
xs, ws = eps * y**2, 2 * eps * y * w
f0, f1, f2 = (orbit_f(orbit_b(xs, e_), e_) for e_ in (eps, eps + h, eps + 2 * h))
drift = np.sum(ws * (-3 * f0 + 4 * f1 - f2) / (2 * h))
edge = orbit_f(0.01, eps)[0]
assert abs(np.sum(ws * f0) / (eps * orbit_s(eps)) - 1) < 1e-3
assert abs(lhs - edge - drift) < 2e-3 * lhs
assert abs(drift) > 5 * abs(lhs - edge - drift)

# Second moment in units of pi a^2 Tm^2
W_parts = s_fit(eps) / eps - 2 / eps**4 * quad(lambda x: x**2 * s_fit(x), 0, eps)[0]
W_direct = quad(lambda x: x**2 * f_inv(x), 0, eps)[0] / eps**4
assert abs(W_parts / W_direct - 1) < 1e-6
y, w = gauss01(30)
s_low = np.array([orbit_s(e_) for e_ in eps * y])
W_scaled_orbit = orbit_s(eps) / eps - 2 / eps * np.sum(w * y**2 * s_low)
W_orbit = orbit_moment(eps, 2)
var_layer = N * LAYER * area * Tm**2 * W_parts


def recoils(T):
    """Recoils above T per nm from the inverted f."""
    return N * area * quad(lambda x: f_inv(x) / x**2,
                           eps * np.sqrt(T / Tm), eps, limit=200)[0]


# Random independent collisions in the layer
rng = np.random.default_rng(7)
xg = np.geomspace(eps * np.sqrt(T_D / Tm), eps, 4000)
cum = cumulative_trapezoid(f_inv(xg) / xg**2, xg, initial=0)
trials = 400000
hits = rng.poisson(N * LAYER * area * cum[-1], trials)
x_draw = np.interp(rng.random(hits.sum()) * cum[-1], cum, xg)
loss = np.bincount(np.repeat(np.arange(trials), hits),
                   weights=Tm * (x_draw / eps)**2, minlength=trials)
# sampling error of the variance is between one and two per cent
assert abs(loss.var() / var_layer - 1) < 0.06

# Noise in differentiated stopping data
delta, hlog = 0.02, 0.1
trio = s_fit(eps * np.exp(hlog * np.array([-1, 0, 1])))
noise = delta * np.sqrt(trio[1]**2 + (trio[0]**2 + trio[2]**2) / (4 * hlog**2))
noisy = trio * (1 + delta * rng.standard_normal((100000, 3)))
estimate = noisy[:, 1] + (noisy[:, 2] - noisy[:, 0]) / (2 * hlog)
assert abs(estimate.std() / noise - 1) < 0.02
bias = trio[1] + (trio[2] - trio[0]) / (2 * hlog) - f_inv(eps)

# Effects left out of the model
beta = np.sqrt(2 * E * C.e / (MASS * C.atomic_mass)) / C.c
v_rel = beta / C.alpha                             # speed / Bohr speed
S_el = N * 8 * np.pi * E2 * BOHR * Z**(7 / 6) * Z / (2 * Z**(2 / 3))**1.5 * v_rel
hartree = C.physical_constants['Hartree energy in eV'][0]
var_el = S_el * LAYER * 2 * hartree * v_rel * (v_rel + 1)  # Fermi speed ~ Bohr speed
p_far = a * orbit_b(eps * np.sqrt(T_D / Tm), eps)[0]
wave = C.hbar / (MASS / 2 * C.atomic_mass * beta * C.c) * 1e9
theta_far = 2 * np.arcsin(np.sqrt(T_D / Tm))

print(f"Input: Ni ion energy {E/1e3:.0f} keV, Z {Z}, mass {MASS} u")
print(f"Input: lattice constant {LATTICE} nm, threshold {T_D:.0f} eV, layer {LAYER} nm")
print(f"Atomic density N = {N:.2f} nm^-3")
print(f"Screening length a = {a:.5f} nm; pi a^2 = {area:.4e} nm^2")
print(f"gamma = {gamma:.3f}; Tm = {Tm/1e3:.1f} keV; eps = {eps:.4f}")
print("Columns: eps, s formula, dln s/dln eps, inverted f, s from orbits")
for e_ in (0.01, 0.1, eps, 1.0, 10.0):
    so = orbit_s(e_)
    if e_ >= 0.1:                                  # the formula is a fit
        assert abs(s_fit(e_) / so - 1) < 0.08
    print(f"  {e_:8.4f} {s_fit(e_):.4f} {f_inv(e_)/s_fit(e_)-1:+.4f} "
          f"{f_inv(e_):.4f} {so:.4f}")
print(f"2 x f at x = 30 (Coulomb value 1): {60*f_inv(30.0):.4f}")
print(f"Small-angle limit f at x = {x_fix}: {limit_f:.5f}")
for e_, val in approach.items():
    print(f"  orbit f at same x, eps = {e_:.0f}: {val:.5f}")
print(f"Orbits at example eps: d(eps s)/d eps = {lhs:.5f}")
print(f"  head-on f(eps;eps) = {edge:.5f}; drift integral = {drift:.5f}")
print(f"  small-angle f at x = eps: {impulse_f(eps):.5f}")
print(f"Nuclear stopping = {stop:.1f} eV/nm")
print("Columns: T (eV), x, f inverted, f orbit, recoils above T per nm: inverted, orbit")
for T in (T_D, 1e3, 1e4, 5e4):
    x = eps * np.sqrt(T / Tm)
    b = orbit_b(x, eps)
    print(f"  {T:7.0f} {x:.5f} {f_inv(x):.4f} {orbit_f(b, eps)[0]:.4f} "
          f"{recoils(T):.4f} {N*area*b[0]**2:.4f}")
x1 = eps * np.sqrt(1e3 / Tm)
print(f"dsigma/dT at 1 keV = {area*f_inv(x1)/(2*x1*1e3):.4e} nm^2/eV")
print(f"Second moment/(pi a^2 Tm^2), formula s: {W_parts:.5f}")
print(f"  orbit s with scaling: {W_scaled_orbit:.5f}; orbits directly: {W_orbit:.5f}")
print(f"Layer mean loss = {stop*LAYER/1e3:.3f} keV; rms fluctuation = "
      f"{np.sqrt(var_layer)/1e3:.3f} keV")
print(f"Sampled rms fluctuation = {loss.std()/1e3:.3f} keV")
print(f"Sampled median loss (recoils above threshold only) = {np.median(loss):.0f} eV")
print(f"Sampled fraction of ions with no recoil above threshold = {np.mean(hits==0):.3f}")
print(f"Noise: error in s {100*delta:.0f} %, log step {hlog}: error in f "
      f"{100*noise/f_inv(eps):.1f} %, bias {100*bias/f_inv(eps):+.3f} %")
print(f"Electronic stopping estimate = {S_el:.0f} eV/nm; ratio to nuclear {S_el/stop:.3f}")
print(f"Electronic/nuclear variance, independent electron kicks only (full electronic share is larger) = {var_el/var_layer:.1e}")
print(f"Mean total loss in layer / ion energy = {(stop+S_el)*LAYER/E:.4f}")
print(f"Impact parameter at threshold = {p_far:.4f} nm; half neighbour distance = "
      f"{LATTICE/np.sqrt(8):.4f} nm")
print(f"Diffraction angle of a packet as wide as the impact parameter / deflection at threshold (not the total blur, which is larger) = {wave/p_far/theta_far:.1e}")
print(f"Thermal energy at 300 K / threshold = {C.k*300/C.e/T_D:.1e}")
print("verified")
```

It prints:

```
Input: Ni ion energy 100 keV, Z 28, mass 58.7 u
Input: lattice constant 0.352 nm, threshold 40 eV, layer 1.0 nm
Atomic density N = 91.71 nm^-3
Screening length a = 0.01089 nm; pi a^2 = 3.7224e-04 nm^2
gamma = 1.000; Tm = 100.0 keV; eps = 0.4821
Columns: eps, s formula, dln s/dln eps, inverted f, s from orbits
    0.0100 0.1637 +0.3911 0.2278 0.1639
    0.1000 0.3170 +0.1677 0.3701 0.3174
    0.4821 0.3475 -0.0678 0.3239 0.3451
    1.0000 0.3143 -0.2099 0.2483 0.3119
   10.0000 0.1182 -0.6040 0.0468 0.1226
2 x f at x = 30 (Coulomb value 1): 0.9988
Small-angle limit f at x = 0.3: 0.40416
  orbit f at same x, eps = 1: 0.37470
  orbit f at same x, eps = 20: 0.40229
  orbit f at same x, eps = 200: 0.40398
Orbits at example eps: d(eps s)/d eps = 0.31950
  head-on f(eps;eps) = 0.29952; drift integral = 0.02000
  small-angle f at x = eps: 0.36825
Nuclear stopping = 2460.7 eV/nm
Columns: T (eV), x, f inverted, f orbit, recoils above T per nm: inverted, orbit
       40 0.00964 0.2250 0.1833 0.9938 0.9049
     1000 0.04821 0.3397 0.3327 0.2295 0.2338
    10000 0.15245 0.3749 0.3932 0.0555 0.0562
    50000 0.34090 0.3496 0.3420 0.0099 0.0095
dsigma/dT at 1 keV = 1.3116e-06 nm^2/eV
Second moment/(pi a^2 Tm^2), formula s: 0.23832
  orbit s with scaling: 0.23557; orbits directly: 0.23150
Layer mean loss = 2.461 keV; rms fluctuation = 9.020 keV
Sampled rms fluctuation = 8.987 keV
Sampled median loss (recoils above threshold only) = 108 eV
Sampled fraction of ions with no recoil above threshold = 0.370
Noise: error in s 2 %, log step 0.1: error in f 15.3 %, bias -0.001 %
Electronic stopping estimate = 794 eV/nm; ratio to nuclear 0.323
Electronic/nuclear variance, independent electron kicks only (full electronic share is larger) = 1.8e-04
Mean total loss in layer / ion energy = 0.0325
Impact parameter at threshold = 0.0560 nm; half neighbour distance = 0.1245 nm
Diffraction angle of a packet as wide as the impact parameter / deflection at threshold (not the total blur, which is larger) = 1.7e-03
Thermal energy at 300 K / threshold = 6.5e-04
verified
```
